# Constants of the generalised Wigner distribution for terrace widths: test program

```python
"""Generalised Wigner distribution of scaled terrace widths s = w / mean width:
    P(s) = a s^r exp(-b s^2),  s > 0,  r > -1.
Result under test: unit norm and unit mean require
    b = [Gamma((r+2)/2) / Gamma((r+1)/2)]^2,
    a = 2 b^((r+1)/2) / Gamma((r+1)/2).
Symbols: stiffness = step stiffness, repulsion = A in the energy A/w^2 per
length, kappa = harmonic confinement of each step, kT = thermal energy.
Lengths are in nm and energies in meV.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, simpson
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma, gammainc


def b_formula(r):
    return (gamma((r + 2) / 2) / gamma((r + 1) / 2)) ** 2


def a_formula(r):
    return 2 * b_formula(r) ** ((r + 1) / 2) / gamma((r + 1) / 2)


def density(s, r):
    return a_formula(r) * s**r * np.exp(-b_formula(r) * s**2)


def moment_integral(power, b):
    """Integral of s^power exp(-b s^2); the cut-off tail is negligible."""
    upper = 12 / np.sqrt(b)
    return quad(lambda s: s**power * np.exp(-b * s * s), 0, upper,
                epsabs=1e-13, epsrel=1e-11, limit=300)[0]


def b_from_definition(r):
    """Solve mean = 1 numerically, without gamma functions."""
    def excess(b):
        return moment_integral(r + 1, b) / moment_integral(r, b) - 1
    return brentq(excess, 0.01, 40, xtol=1e-12)


# Constants, variance, product rule and bounds from numerical integrals
for r in (-0.5, 0.0, 1.0, 2.0, 2.7, 4.0, 10.0):
    b_num = b_from_definition(r)
    norm = moment_integral(r, b_num)
    variance = moment_integral(r + 2, b_num) / norm - 1
    x = (r + 1) / 2
    assert abs(b_num / b_formula(r) - 1) < 1e-7
    assert abs(1 / norm / a_formula(r) - 1) < 1e-7
    assert abs(variance - (x / b_formula(r) - 1)) < 1e-7
    assert abs(b_num * b_from_definition(r + 1) / x**2 - 1) < 1e-7
    assert x**2 / (x + 0.5) < b_num < x

# Closed forms at integer r
closed_forms = {0: 1 / np.pi, 1: np.pi / 4, 2: 4 / np.pi,
                3: 9 * np.pi / 16, 4: 64 / (9 * np.pi)}
for r, value in closed_forms.items():
    assert abs(b_from_definition(r) - value) < 1e-7

# Large-r series: the remainder after 1/(32x) must approach 1/(128 x^2)
scaled_remainders = []
for r in (10, 20):
    x = (r + 1) / 2
    remainder = b_from_definition(r) - (x - 0.25 + 1 / (32 * x))
    scaled_remainders.append(remainder * x**2)
deviations = [abs(value - 1 / 128) for value in scaled_remainders]
assert deviations[1] < deviations[0] < 0.002

# Worked example
temperature = 300.0
stiffness = 500.0
repulsion = 4.0
mean_width = 3.0
kT = constants.k * temperature / constants.e * 1000
strength = stiffness * repulsion / kT**2
r_ex = 1 + np.sqrt(1 + 4 * strength)
b_ex = b_formula(r_ex)
a_ex = a_formula(r_ex)
variance_ex = (r_ex + 1) / (2 * b_ex) - 1
mode_ex = np.sqrt(r_ex / (2 * b_ex))
peak = minimize_scalar(lambda s: -density(s, r_ex), bounds=(0.2, 2),
                       method="bounded", options={"xatol": 1e-9})
assert abs(peak.x - mode_ex) < 1e-5
narrow = quad(lambda s: density(s, r_ex), 0, 0.5)[0]
assert abs(narrow - gammainc((r_ex + 1) / 2, b_ex / 4)) < 1e-9


def two_step_density(kappa):
    """Separation density from Boltzmann weights of two fluctuating steps."""
    dx, dy = 0.02, 0.1
    w = dx * np.arange(1, 451)
    potential = repulsion / w**2 + kappa * w**2 / 4
    half_weight = np.exp(-dy * potential / (2 * kT))
    jump = w[:, None] - w[None, :]
    kernel = np.exp(-stiffness * jump**2 / (4 * dy * kT))
    transfer = half_weight[:, None] * kernel * half_weight[None, :]
    last = len(w) - 1
    vector = eigh(transfer, subset_by_index=[last, last])[1][:, 0]
    rho = vector**2 / (np.sum(vector**2) * dx)
    return w, rho, np.sum(w * rho) * dx


# Tolerances allow for the finite length dy of the transfer step
two_step_results = []
for kappa in (0.5, 2.0):
    w, rho, mean_num = two_step_density(kappa)
    c = np.sqrt(stiffness * kappa) / (2 * kT)
    mean_pred = np.sqrt(b_ex / c)
    gap = np.max(np.abs(mean_num * rho - density(w / mean_num, r_ex)))
    assert abs(mean_num / mean_pred - 1) < 3e-3
    assert gap < 5e-3
    two_step_results.append((kappa, c, mean_num, mean_pred, gap))

# Free fermions on a ring at unit density: emptiness of an interval
n_fermions = 101
h = 0.01
s_grid = h * np.arange(0, 601)
index = np.arange(n_fermions)
difference = index[:, None] - index[None, :]
empty = []
for s in s_grid:
    overlap = s / n_fermions * np.sinc(difference * s / n_fermions)
    empty.append(np.linalg.det(np.eye(n_fermions) - overlap))
empty = np.array(empty)
s_mid = s_grid[1:-1]
ring_density = (empty[2:] - 2 * empty[1:-1] + empty[:-2]) / h**2
ring_norm = np.sum(ring_density) * h
ring_mean = np.sum(s_mid * ring_density) * h
assert abs(ring_norm - 1) < 1e-3
assert abs(ring_mean - 1) < 1e-3
ring_variance = 2 * simpson(empty, x=s_grid) - 1
direct_variance = np.sum(s_mid**2 * ring_density) * h - 1
assert abs(ring_variance - direct_variance) < 1e-3
wigner_variance = 3 / (2 * b_formula(2)) - 1
ring_gap = np.max(np.abs(ring_density - density(s_mid, 2)))
assert 0 < ring_variance - wigner_variance < 0.005
assert ring_gap < 0.02

print("Constants of the distribution (dimensionless)")
for r in (1, 2, 3, 4):
    var = (r + 1) / (2 * b_formula(r)) - 1
    print(f"r = {r}: b = {b_formula(r):.6f}, a = {a_formula(r):.6f}, "
          f"variance = {var:.6f}")
print("Large-r series, remainder times x^2, x = (r+1)/2")
print(f"r = 10: {scaled_remainders[0]:.6f}, r = 20: "
      f"{scaled_remainders[1]:.6f}, limit 1/128 = {1 / 128:.6f}")
print("Worked example")
print(f"temperature = {temperature:.0f} K")
print(f"step stiffness = {stiffness:.0f} meV/nm")
print(f"repulsion A = {repulsion:.0f} meV nm")
print(f"mean terrace width = {mean_width:.0f} nm")
print(f"thermal energy kT = {kT:.4f} meV")
print(f"dimensionless repulsion = {strength:.4f}")
print(f"exponent r = {r_ex:.4f}")
print(f"Gamma((r+2)/2) = {gamma((r_ex + 2) / 2):.5f}")
print(f"Gamma((r+1)/2) = {gamma((r_ex + 1) / 2):.5f}")
print(f"b = {b_ex:.5f}")
print(f"a = {a_ex:.5f}")
print(f"variance of s = {variance_ex:.5f}")
print(f"standard deviation of s = {np.sqrt(variance_ex):.5f}")
print(f"standard deviation of width = "
      f"{mean_width * np.sqrt(variance_ex):.4f} nm")
print(f"most probable s = {mode_ex:.5f}")
print(f"most probable width = {mean_width * mode_ex:.4f} nm")
print(f"fraction narrower than half the mean = {narrow:.5f}")
print("Two confined steps, transfer matrix against formula")
for kappa, c, mean_num, mean_pred, gap in two_step_results:
    print(f"kappa = {kappa:.1f} meV/nm^3: c = {c:.5f} nm^-2")
    print(f"  mean separation: matrix {mean_num:.4f} nm, "
          f"formula {mean_pred:.4f} nm")
    print(f"  largest difference in P(s) = {gap:.1e}")
print(f"Free-fermion ring, {n_fermions} steps, against r = 2 formula")
print(f"norm = {ring_norm:.5f}, mean = {ring_mean:.5f}")
print(f"variance: ring {ring_variance:.5f}, formula {wigner_variance:.5f}")
print(f"largest difference in P(s) = {ring_gap:.4f}")
print("tests ok")
```

It prints:

```
Constants of the distribution (dimensionless)
r = 1: b = 0.785398, a = 1.570796, variance = 0.273240
r = 2: b = 1.273240, a = 3.242278, variance = 0.178097
r = 3: b = 1.767146, a = 6.245609, variance = 0.131768
r = 4: b = 2.263537, a = 11.597457, variance = 0.104466
Large-r series, remainder times x^2, x = (r+1)/2
r = 10: 0.007283, r = 20: 0.007555, limit 1/128 = 0.007812
Worked example
temperature = 300 K
step stiffness = 500 meV/nm
repulsion A = 4 meV nm
mean terrace width = 3 nm
thermal energy kT = 25.8520 meV
dimensionless repulsion = 2.9926
exponent r = 4.6014
Gamma((r+2)/2) = 2.68541
Gamma((r+1)/2) = 1.67749
b = 2.56271
a = 16.63490
variance of s = 0.09287
standard deviation of s = 0.30474
standard deviation of width = 0.9142 nm
most probable s = 0.94750
most probable width = 2.8425 nm
fraction narrower than half the mean = 0.03848
Two confined steps, transfer matrix against formula
kappa = 0.5 meV/nm^3: c = 0.30581 nm^-2
  mean separation: matrix 2.8948 nm, formula 2.8949 nm
  largest difference in P(s) = 3.5e-05
kappa = 2.0 meV/nm^3: c = 0.61161 nm^-2
  mean separation: matrix 2.0469 nm, formula 2.0470 nm
  largest difference in P(s) = 1.1e-04
Free-fermion ring, 101 steps, against r = 2 formula
norm = 1.00000, mean = 1.00000
variance: ring 0.17997, formula 0.17810
largest difference in P(s) = 0.0051
tests ok
```
